# Electron capture cross section from the 63 percent trap-filling charge: test program

```python
"""
Result under test: traps filled by first-order capture obey
    f = 1 - exp(-sigma*Q/q),
so 63.2 % filling (1 - 1/e) at Q63 = 1 mC/cm2 gives sigma = q/Q63,
about 1.6e-16 cm2.
f: filled fraction of traps; Q: injected charge per area; q: elementary charge;
sigma: capture cross section per electron of net fluence.
The program also sizes effects that this simple law neglects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.spatial import cKDTree

rng = np.random.default_rng(12345)
q = const.e
f63 = 1 - np.exp(-1)

# Inputs; lengths in nm or cm as named
Q63 = 1e-3                 # C/cm2
thickness_nm = 50.0
field_MV_cm = 2.0
current = 10e-6            # A/cm2
temperature = 300.0        # K
trap_density = 2e11        # 1/cm2
trap_depth = 2.5           # eV
mass_ratio = 0.42          # rough
attempt_rate = 1e13        # 1/s, rough
drift_speed = 1e7          # cm/s, rough
electron_energy = 1.0      # eV, rough
breakdown_field = 10.0     # MV/cm, rough
relative_permittivity = 3.9


def cross_section(fraction, charge):
    return -q * np.log(1 - fraction) / charge


sigma = cross_section(f63, Q63)

# Random electrons thrown at discs of known area. An electron that lands where
# discs overlap counts as a hit only on the disc with the nearest centre;
# a disc fills at its first counted hit
number_traps = 10000
coverage = 0.02
box_area = number_traps * sigma / coverage       # cm2
box_side_nm = np.sqrt(box_area) * 1e7
disc_radius_nm = np.sqrt(sigma / np.pi) * 1e7
number_electrons = int(3 * Q63 * box_area / q)
tree = cKDTree(rng.random((number_traps, 2)) * box_side_nm,
               boxsize=box_side_nm)
landing = rng.random((number_electrons, 2)) * box_side_nm
_, struck = tree.query(landing, distance_upper_bound=disc_radius_nm)
hits = np.flatnonzero(struck < number_traps)
_, first = np.unique(struck[hits], return_index=True)
fill_charge = np.sort(hits[first] + 1) * q / box_area      # C/cm2
simulated_Q63 = fill_charge[int(np.ceil(f63 * number_traps)) - 1]
simulated_f1 = np.searchsorted(fill_charge, Q63) / number_traps
simulated_f3 = len(fill_charge) / number_traps
f3 = 1 - np.exp(-sigma * 3 * Q63 / q)
# Tolerances cover counting noise and slight overlap of discs
assert abs(simulated_Q63 / Q63 - 1) < 0.06
assert abs(simulated_f1 - f63) < 0.025
assert abs(simulated_f3 - f3) < 0.012

# Plateau wrongly taken at three times the true filling charge
false_plateau_factor = 1 / (-np.log(1 - f63 * f3))
false_Q63 = fill_charge[int(np.ceil(f63 * len(fill_charge))) - 1]
assert abs(simulated_Q63 / false_Q63 - false_plateau_factor) < 0.03

# Equal mixture of two cross sections, ratio ten, with the same 63.2 % point


def mixture_filling(large_exponent):
    return 1 - 0.5 * np.exp(-large_exponent) - 0.5 * np.exp(-large_exponent / 10)


large_exponent = brentq(lambda a: mixture_filling(a) - f63, 0.1, 20)
mixture_f3 = mixture_filling(3 * large_exponent)
assert mixture_f3 < f3 - 0.05
for _ in range(200):
    weights = rng.dirichlet(np.ones(4))
    rates = rng.lognormal(0, 1, 4)
    empty_one = np.sum(weights * np.exp(-rates))
    empty_three = np.sum(weights * np.exp(-3 * rates))
    assert empty_three >= empty_one**3 - 1e-14

# Capture with escape, integrated from the rate equation
capture_rate = sigma * current / q
escape_ratio = 0.2
escape_rate = escape_ratio * capture_rate
solution = solve_ivp(
    lambda t, f: capture_rate * (1 - f) - escape_rate * f,
    (0, 30 / capture_rate), [0.0], dense_output=True,
    rtol=1e-9, atol=1e-11)
plateau = solution.y[0, -1]
time63 = brentq(lambda t: solution.sol(t)[0] - f63 * plateau,
                0, 10 / capture_rate)
escape_factor = q / (current * time63) / sigma
assert abs(plateau - 1 / (1 + escape_ratio)) < 1e-6
assert abs(escape_factor - (1 + escape_ratio)) < 1e-5

# Moving particles striking a unit sphere: rate is density * area * mean speed
count = 2000000
drift_test = 0.2
duration = 4.0
half_side = 1 + (1 + drift_test) * duration
position = rng.uniform(-half_side, half_side, (count, 3))
velocity = rng.normal(size=(count, 3))
velocity /= np.linalg.norm(velocity, axis=1)[:, None]
velocity[:, 2] += drift_test
speed = np.linalg.norm(velocity, axis=1)
along = np.sum(position * velocity, axis=1) / speed
radius_squared = np.sum(position**2, axis=1)
miss_squared = radius_squared - along**2
entry = -along - np.sqrt(np.maximum(0, 1 - miss_squared))
collision = ((radius_squared > 1) & (miss_squared < 1) & (along < 0)
             & (entry < speed * duration))
density = count / (2 * half_side)**3
area_per_fluence = collision.sum() / (density * drift_test * duration)
assert abs(area_per_fluence / (np.pi * speed.mean() / drift_test) - 1) < 0.04
electron_speed = 100 * np.sqrt(2 * electron_energy * q
                               / (mass_ratio * const.m_e))    # cm/s
speed_ratio = electron_speed / drift_speed
sigma_microscopic = sigma / speed_ratio

# Electrostatics of uniformly trapped charge
permittivity = relative_permittivity * const.epsilon_0 / 100   # F/cm
thickness_cm = thickness_nm * 1e-7
field_shift = q * trap_density / (2 * permittivity)            # V/cm
flatband_shift = field_shift * thickness_cm
x_cm = np.linspace(0, thickness_cm, 2001)
charge_density = np.full_like(x_cm, -q * trap_density / thickness_cm)
field_profile = cumulative_trapezoid(charge_density / permittivity,
                                     x_cm, initial=0)
gate_voltage = -trapezoid(field_profile, x_cm)
fixed_bias_field = field_profile + gate_voltage / thickness_cm
assert abs(gate_voltage / flatband_shift - 1) < 1e-6
assert abs(np.max(np.abs(fixed_bias_field)) / field_shift - 1) < 1e-6

# Tunnelling from a trap through a barrier tilted by the field
wave_factor = np.sqrt(2 * mass_ratio * const.m_e * q) / const.hbar * 1e-9
slope = 0.1 * field_MV_cm                                  # eV/nm


def exponent_cathode(distance):
    return (4 * wave_factor / (3 * slope)
            * ((trap_depth + slope * distance)**1.5 - trap_depth**1.5))


def exponent_anode(distance):
    remaining = np.maximum(0, trap_depth - slope * distance)
    return (4 * wave_factor / (3 * slope)
            * (trap_depth**1.5 - remaining**1.5))


for distance in (1.0, 3.0, 20.0):
    integral_c = quad(lambda y: 2 * wave_factor
                      * np.sqrt(trap_depth + slope * y), 0, distance)[0]
    end = min(distance, trap_depth / slope)
    integral_a = quad(lambda y: 2 * wave_factor
                      * np.sqrt(max(0, trap_depth - slope * y)), 0, end)[0]
    assert abs(integral_c / exponent_cathode(distance) - 1) < 1e-6
    assert abs(integral_a / exponent_anode(distance) - 1) < 1e-6


def front(exponent):
    return brentq(lambda x: np.log(attempt_rate / capture_rate)
                  - exponent(x), 0, 12)


front_cathode = front(exponent_cathode)
front_anode = front(exponent_anode)
x_nm = np.linspace(0, thickness_nm, 20001)       # distance from substrate
tunnel_rate = attempt_rate * (np.exp(-exponent_cathode(x_nm))
                              + np.exp(-exponent_anode(thickness_nm - x_nm)))
total_rate = capture_rate + tunnel_rate
signal_weight = (thickness_nm - x_nm) / (thickness_nm**2 / 2)


def flatband_signal(time):
    filled = capture_rate / total_rate * (-np.expm1(-total_rate * time))
    return trapezoid(filled * signal_weight, x_nm)


signal_plateau = trapezoid(capture_rate / total_rate * signal_weight, x_nm)
tunnel_time63 = brentq(lambda t: flatband_signal(t) - f63 * signal_plateau,
                       0, 10 / capture_rate)
tunnel_sigma_factor = q / (current * tunnel_time63) / sigma
assert 1 < tunnel_sigma_factor < 1.05
assert 0.7 < signal_plateau < 1

injection_time = Q63 / current
thermal_rate = attempt_rate * np.exp(-trap_depth * q
                                     / (const.k * temperature))
assert thermal_rate * injection_time < 1e-6
assert sigma * trap_density < 1e-3

print(f"Elementary charge: {q:.4e} C")
print(f"Injected charge Q63: {Q63*1e3:.1f} mC/cm2")
print(f"Electrons injected at Q63: {Q63/q:.3e} 1/cm2")
print(f"Filled fraction 1-1/e: {100*f63:.2f} %")
print(f"Cross section: {sigma:.3e} cm2")
print(f"Cross section, converted: {sigma*1e14:.4f} nm2")
print(f"Radius of equal disc: {disc_radius_nm:.4f} nm")
for fraction in (0.61, 0.63, 0.65):
    print(f"Cross section if f={fraction:.2f}: "
          f"{cross_section(fraction, Q63):.3e} cm2")
print(f"Disc simulation, traps: {number_traps:d}")
print(f"Disc simulation, electrons: {number_electrons:d}")
print(f"Disc simulation, Q63: {simulated_Q63*1e3:.3f} mC/cm2")
print(f"Disc simulation, filled at 1 mC/cm2: {100*simulated_f1:.1f} %")
print(f"Disc simulation, filled at 3 mC/cm2: {100*simulated_f3:.1f} %")
print(f"One cross section, filled at 3 mC/cm2: {100*f3:.1f} %")
print(f"Mixture, larger sigma: {large_exponent*sigma:.2e} cm2")
print(f"Mixture, smaller sigma: {large_exponent*sigma/10:.2e} cm2")
print(f"Mixture, filled at 3 mC/cm2: {100*mixture_f3:.1f} %")
print(f"False plateau, sigma factor: {false_plateau_factor:.3f}")
print(f"Escape/capture ratio in test: {escape_ratio:.2f}")
print(f"Escape test, plateau: {100*plateau:.1f} %")
print(f"Escape test, sigma factor: {escape_factor:.3f}")
print(f"Oxide thickness: {thickness_nm:.0f} nm")
print(f"Oxide field: {field_MV_cm:.1f} MV/cm")
print(f"Breakdown field, rough: {breakdown_field:.0f} MV/cm")
print(f"Field/breakdown field: {field_MV_cm/breakdown_field:.2f}")
print(f"Current density: {current*1e6:.0f} uA/cm2")
print(f"Injection time to Q63: {injection_time:.0f} s")
print(f"Capture rate per trap: {capture_rate:.4f} 1/s")
print(f"Temperature: {temperature:.0f} K")
print(f"Trap density: {trap_density:.1e} 1/cm2")
print(f"Relative permittivity: {relative_permittivity:.1f}")
print(f"Initially captured beam fraction: {sigma*trap_density:.2e}")
print(f"Full flat-band shift: {flatband_shift:.3f} V")
print(f"Largest field change: {field_shift/1e6:.4f} MV/cm")
print(f"Field change/applied field: {field_shift/field_MV_cm/1e4:.2f} %")
print(f"Trap depth: {trap_depth:.1f} eV")
print(f"Effective mass ratio, rough: {mass_ratio:.2f}")
print(f"Attempt rate, rough: {attempt_rate:.0e} 1/s")
print(f"Thermal emission rate at zero field: {thermal_rate:.1e} 1/s")
print(f"Tunnelling depth at substrate: {front_cathode:.2f} nm")
print(f"Tunnelling depth at gate: {front_anode:.2f} nm")
print(f"Flat-band signal lost: {100*(1-signal_plateau):.1f} %")
print(f"Tunnelling, sigma factor: {tunnel_sigma_factor:.4f}")
print(f"Drift velocity, rough: {drift_speed:.0e} cm/s")
print(f"Electron energy, rough: {electron_energy:.1f} eV")
print(f"Speed at this energy: {electron_speed:.2e} cm/s")
print(f"Speed/drift velocity: {speed_ratio:.1f}")
print(f"Microscopic cross section: {sigma_microscopic:.1e} cm2")
print("tests ok")
```

Running it gives:

```
Elementary charge: 1.6022e-19 C
Injected charge Q63: 1.0 mC/cm2
Electrons injected at Q63: 6.242e+15 1/cm2
Filled fraction 1-1/e: 63.21 %
Cross section: 1.602e-16 cm2
Cross section, converted: 0.0160 nm2
Radius of equal disc: 0.0714 nm
Cross section if f=0.61: 1.509e-16 cm2
Cross section if f=0.63: 1.593e-16 cm2
Cross section if f=0.65: 1.682e-16 cm2
Disc simulation, traps: 10000
Disc simulation, electrons: 1499999
Disc simulation, Q63: 1.026 mC/cm2
Disc simulation, filled at 1 mC/cm2: 62.3 %
Disc simulation, filled at 3 mC/cm2: 94.8 %
One cross section, filled at 3 mC/cm2: 95.0 %
Mixture, larger sigma: 5.59e-16 cm2
Mixture, smaller sigma: 5.59e-17 cm2
Mixture, filled at 3 mC/cm2: 82.5 %
False plateau, sigma factor: 1.089
Escape/capture ratio in test: 0.20
Escape test, plateau: 83.3 %
Escape test, sigma factor: 1.200
Oxide thickness: 50 nm
Oxide field: 2.0 MV/cm
Breakdown field, rough: 10 MV/cm
Field/breakdown field: 0.20
Current density: 10 uA/cm2
Injection time to Q63: 100 s
Capture rate per trap: 0.0100 1/s
Temperature: 300 K
Trap density: 2.0e+11 1/cm2
Relative permittivity: 3.9
Initially captured beam fraction: 3.20e-05
Full flat-band shift: 0.232 V
Largest field change: 0.0464 MV/cm
Field change/applied field: 2.32 %
Trap depth: 2.5 eV
Effective mass ratio, rough: 0.42
Attempt rate, rough: 1e+13 1/s
Thermal emission rate at zero field: 1.0e-29 1/s
Tunnelling depth at substrate: 3.10 nm
Tunnelling depth at gate: 3.56 nm
Flat-band signal lost: 12.5 %
Tunnelling, sigma factor: 1.0047
Drift velocity, rough: 1e+07 cm/s
Electron energy, rough: 1.0 eV
Speed at this energy: 9.15e+07 cm/s
Speed/drift velocity: 9.2
Microscopic cross section: 1.8e-17 cm2
tests ok
```
